# Cost of adaptive and uniform Brillouin-zone integration at small broadening, part 2

We compare the cost of two ways to compute the Green function of a tight-binding band with hopping $t$,
$$G(z)=\int\frac{d^dk}{(2\pi)^d}\,\frac{1}{z-\varepsilon(\mathbf k)},\qquad z=\omega+i\eta,\qquad A=-\frac1\pi\,\mathrm{Im}\,G,$$
with $\varepsilon=-2t\sum_i\cos k_i$, $d=1,2,3$ and $t=1$ in formulas. Cost is the number of integrand evaluations at one frequency; $\tau$ is the absolute tolerance on complex $G$. Both methods use evenness in each $k_i$.

The uniform grid (PTR), with $N$ points per axis, has the error
$$G_N-G=\sum_{\mathbf m\neq0}G(N\mathbf m),$$
a sum over images $\mathbf R=N\mathbf m$, $R=|\mathbf R|$. For large $R$,
$$G(\mathbf R)\simeq\sum_{\mathbf k^*}\frac{-i\,e^{i\mathbf k^*\cdot\mathbf R}}{v}\prod_{j=1}^{d-1}(2\pi i\kappa_jR)^{-1/2}.$$
Here $\mathbf k^*$ are the points with velocity parallel to $\mathbf R$, $v$ is the speed and $\kappa_j$ are the contour curvatures. The envelope, the sum of the terms' magnitudes, set equal to $\tau$ defines $N$. If one term dominates, with velocity component $u$ and prefactor $C$,
$$N=\frac u\eta\Big[\ln\frac C\tau-\frac{d-1}2\ln N\Big].$$
In $d=3$, "mixed" denotes the stationary points $(k,k,\pi-k)$ and permutations.

Iterated adaptive integration (IAI) nests a one-dimensional routine over $[0,\pi]$, with the same $\tau$ at each level. On a panel of width $h$, $Q$ is the $p$-point Gauss–Legendre value and $S$ the sum over its halves; $S$ is accepted if $|S-Q|\le\tau$, otherwise the panel is halved. For a simple pole at distance $X$, $|S-Q|\sim(h/X)^{2p+1}$. With the panel mapped to $[-1,1]$ and the pole to $x$, the rule's error is $E\sim x^{-(2p+1)}$ at large $|x|$, and $x_c=1+2D$ solves $|S-Q|=\tau$. The one-dimensional cost is
$$n_1=a+b\ln\frac1\eta,\qquad b=\frac{4p\,(1+2D)}{\ln2},$$
with $b=46.4$ for $p=5$, $\tau=10^{-5}$, $\omega=-1$. At a band edge the velocity vanishes and a term $\eta^{-1/(4p+2)}$ appears.

In one dimension, at complex energy $w$, $G$ is $g=1/(\sqrt{w-2}\sqrt{w+2})$.

### Nesting

In $d=2$ the outer integrand is $g(z+2\cos k_y)$. It has inverse-square-root branch points where the argument is $\pm2$, which is where the line of constant $k_y$ touches the constant-energy contour. For $\omega=-1$ this is $\cos k_y=-1/2$, displaced from the real axis by about $\eta/v_y$. At distance $X$ from it $g\sim X^{-1/2}$. A panel there has an integral of size $hX^{-1/2}$ and a relative error $(h/X)^{2p}$, so $|S-Q|\sim(h/X)^{2p+1}X^{1/2}$. The extra factor $X^{1/2}$ shrinks with depth, so the panels per octave are bounded and the outer count is at most logarithmic. The panel that contains the branch point has an integral of order $\sqrt h$ and is accepted once $\sqrt h\lesssim\tau$. The depth is therefore the smaller of $\log_2(1/\eta)$ and $2\log_2(1/\tau)$, up to constants. With the inner integral done in closed form and $\tau=10^{-3}$, the mean outer count is $95.0$ and $195.0$ at $\eta=10^{-1}$ and $10^{-3}$, and $287.4$ at both $10^{-10}$ and $10^{-12}$.

An inner line at distance $X$ from tangency has an integrand of the form $1/(X-k^2+i\eta)$, with poles near $\pm\sqrt X$ and residues of size $X^{-1/2}$, and so needs $(\tau\sqrt X)^{-1/(2p+1)}$ panels per octave. Outer nodes typically come no closer than $X\sim\max(\eta,\tau^2)$, so this number is capped near $\tau^{-2/(2p+1)}$ whatever $\eta$ is. The product of the levels is $O(\log^2(1/\eta))$ at fixed $p$ and $\tau$, and repeating the argument gives $O(\log^d(1/\eta))$, provided $\omega$ is not a band edge or van Hove energy. At such an energy in $d=2$ the outer integrand behaves as $1/|k_y|$ down to $k_y\sim\sqrt\eta$, the distance $X\sim k_y^2$ is not limited by $\tau^2$, and the term $\eta^{-1/(4p+2)}$ returns: at $\omega=-4$, $p=2$, $\tau=10^{-3}$ the cost divided by $\ln^2(1/\eta)$ rises from $73$ at $\eta=10^{-8}$ to $273$ at $\eta=10^{-20}$. This is a scaling argument for an upper bound. It is not sharp for $\eta\ll\tau^2$, where the outer level stops growing. For $\tau=10^{-5}$ the mean costs at $\eta=10^{-2},10^{-4},10^{-6}$ are $27\,302$, $81\,788$ and $163\,472$. Their increments have ratio $1.50$, faster than one logarithm, while the square roots $165,286,404$ have increments in ratio $0.98$, as for a squared logarithm. Over the range $\eta\gg\tau^2$ we therefore write
$$n_d^{1/d}\approx a_d+b_d\ln(1/\eta),$$
with constants fitted to actual counts. In $d=3$ this form is used but was not tested over decades.

### The crossover

Both costs are $d$-th powers, so equality of costs is equality of counts per axis. Write the grid count as $N/2=\alpha/\eta$, with $\alpha=\eta N/2$ slowly varying, and the adaptive count as $b\ln(\eta_0/\eta)$ with $\eta_0=e^{a/b}$. Put $y=\ln(\eta_0/\eta)$, so $1/\eta=e^y/\eta_0$. The condition $\alpha e^y/\eta_0=by$ becomes
$$(-y)\,e^{-y}=-\frac{\alpha}{b\eta_0},$$
so $-y$ is a value of the Lambert function $W$, the inverse of $We^W$. The function $ye^{-y}$ has its maximum $1/e$ at $y=1$, so solutions exist if $\alpha/(b\eta_0)<1/e$, one on each side of $y=1$. At a crossing the grid count has slope $\alpha/\eta=by$ in $y$ and the adaptive count has slope $b$. The grid overtakes as $\eta$ falls only if $y>1$, which is the branch $W_{-1}$. The other root lies at $\eta>\eta_0/e$, where the logarithmic law does not apply. From $\alpha/\eta=by$,
$$\eta^*=-\frac{\alpha}{b\,W_{-1}\!\big(-\alpha/(b\eta_0)\big)},$$
with $\alpha$ re-evaluated at $\eta^*$ until it is consistent. The dimension enters only through $\alpha$, $b$ and $\eta_0$. For the sensitivity, $\ln y-y=\ln\alpha+\text{const}$ gives $dy\,(1/y-1)=d\ln\alpha$, and $\ln\eta^*=\ln\eta_0-y$ gives $d\ln\eta^*/d\ln\alpha=y/(y-1)$.

### Worked example

Take the round model value $t=0.25$ eV, with $\omega=-t$, $p=5$, $\tau=10^{-5}/t$. References for $G$ are the closed form in $d=1$, the complete elliptic integral form $2K(16/z^2)/(\pi z)$ in $d=2$ (argument the parameter $m$), and $G=-i\int_0^\infty e^{izs}J_0(2s)^d\,ds$ in $d=3$. The last follows from $1/(z-\varepsilon)=-i\int_0^\infty e^{i(z-\varepsilon)s}ds$ and the average of $e^{2is\cos k}$ being $J_0(2s)$; it agrees with the other two at $\eta=0.04$.

In $d=1$, $\eta=0.04$, two images give the envelope $(2/v)e^{-0.5772\eta N}$, so $N=\ln[2/(1.7321\times10^{-5})]/(0.04\times0.5772)=11.657/0.02309=505$.

On the square lattice at $\eta=10^{-2}t$ (2.5 meV), $G=(-0.252526-0.445734i)/t$ and $A=0.445734/(\pi t)=0.14188/t=0.5675\ \mathrm{eV}^{-1}$. The grid needs $N=1591$. The four diagonal images have $v=\sqrt2\cdot\sqrt{15}/2=2.739$, $\kappa=0.5/2.739=0.1826$, $R=\sqrt2N=2250$ and $\sqrt{2\pi\kappa R}=50.8$, so they give $4e^{-0.5164\times15.91}/(2.739\times50.8)=7.8\times10^{-6}$. The four axial ones have $v=1.732$, $\kappa=1.155$ and $\sqrt{2\pi\kappa N}=107.4$, so they give $4e^{-15.91/1.732}/(1.732\times107.4)=2.2\times10^{-6}$. The sum is $\tau$. The cost is $796^2=6.34\times10^5$ for a true error of $8.6\times10^{-6}/t$. IAI uses $26\,445$ evaluations, 24 times fewer, with error $6.1\times10^{-8}/t$. At $\eta=10^{-4}t$ the grid needs $N=118\,482$; the product $\eta N$ has fallen from $15.9$ to $11.8$ through the $-\frac12\ln N$ term, which is why the cost grows by $5500$ and not by $10^4$. The cost ratio is then $4.6\times10^4$.

For the crossover, adaptive counts are averaged over $\omega\in[-1.05,-0.95]t$ in $d=1,2$ and taken at $\omega=-t$ in $d=3$. The constants are fitted at $\eta\le0.015t$ ($\eta\le0.025t$ in $d=3$), below the crossing. The measured value takes the grid size $N$ from the envelope (using instead the smallest $N$ beyond which the true error stays under $\tau$ lowers it to about $0.055t$ in $d=3$). It interpolates the logarithm of the count ratio between $\eta=0.1t$ and $0.06t$, and the adaptive counts change in steps, so it is uncertain by about $10\%$: in $d=1$ the wider window $[-1.1,-0.9]t$ with a finer mesh of $\eta$ gives $0.061t$ in place of $0.068t$.

| $d$ | $b$ | $\eta_0/t$ | $\alpha/t$ | $\eta^*/t$, formula | $\eta^*/t$, measured |
|---|---|---|---|---|---|
| 1 | 47.05 | 1.65 | 10.10 | 0.067 | 0.068 (17 meV) |
| 2 | 25.58 | 5.88 | 8.90 | 0.081 | 0.078 (20 meV) |
| 3 | 24.64 | 11.5 | 7.48 | 0.057 | 0.060 (15 meV) |

For $d=2$, $\alpha/(b\eta_0)=8.899/(25.58\times5.88)=0.0592$, below $1/e$. The root of $ye^{-y}=0.0592$ above 1 is $y=4.28$, so $\eta^*=8.899/(25.58\times4.28)=0.081t$, with $8.899/0.0813=109$ points per axis and a cost of $1.2\times10^4$. Relative to the measured values the formula is off by $-2\%$, $+4\%$ and $-5\%$, which is no more than the uncertainty of the measured values. The fitted constants depend on the sampled frequencies as well: in $d=2$ other samples from the same window give $b$ from about $25$ to $29$ and $\eta_0$ from about $6.5t$ down to $2.9t$. These changes largely compensate, and the formula then gives $0.081t$ to $0.086t$. The measured crossover stays between $0.06t$ and $0.08t$, while the cost at the formula's crossing runs from $151$ to $2.2\times10^6$. The fitted $b$ in $d=1$ agrees with the derived $46.4$. In $d=2,3$ it is between half and two thirds as large; that weaker outer singularities and lines missing the contour account for this is a conjecture.

The dependence on tolerance in $d=2$ is weak and not monotonic: $\eta^*=0.053t$, $0.078t$, $0.063t$ for $\tau=10^{-3},10^{-5},10^{-8}$. The one-dimensional formulas have the same tendency. There $\alpha$ grows as $\ln(1/\tau)$, while $b\propto x_c$ cannot fall below $4p/\ln2$ at loose tolerance and grows as the power $\tau^{-1/(2p+1)}$ at tight tolerance, since $E\sim x^{-(2p+1)}$. That this explains the two-dimensional numbers is plausible but untested; if it does, a larger $p$ is the remedy at tight tolerance, and indeed $p=9$ raises $\eta^*$ at $\tau=10^{-8}$ to about $0.078t$.

These crossovers belong to this model and this way of counting. The grid is handed its $N$, whereas a calculation without the image formula must confirm convergence on a second grid, and IAI delivers errors of at most $4.9\times10^{-7}/t$ in all crossover runs at $\tau=10^{-5}/t$; correcting for either raises $\eta^*$. In the other direction, the grid can also use the permutation symmetry of the $k_i$, which divides its cost by about $d!$ and, against the same adaptive counts, lowers $\eta^*$ to about $0.05t$ in $d=2$ and about $0.025t$ in $d=3$; the adaptive rule applied to the wedge $k_x\le k_y$ with tolerance $\tau/2$ uses more evaluations, not fewer. In addition, a fixed grid lets $\varepsilon(\mathbf k)$, or the eigenvalues of a multiband Hamiltonian, be reused at every frequency, while adaptive nodes move with $\omega$. If a grid point costs $f$ times an adaptive one, the equality of $d$-th powers replaces $\alpha$ by $f^{1/d}\alpha$, and for modest changes, neglecting the slow rise of $\alpha$ with $\eta$ (which makes the exponent slightly larger), $\eta^*$ moves by $f^{\,y/[d(y-1)]}$, an exponent of $0.65$ for the square lattice above (about $0.7$ with the rise of $\alpha$ included). The numerical check that follows asserts the error, cost and crossover formulas against direct computation.

## Computed values

```
inputs: t = 0.25 eV, omega = -1.0 t, p = 5, tol = 1e-05 1/t; energies in t
1D v = 1.7321 t; rate at eta=1e-2: measured 0.005772, eta/v 0.005774
1D edge rate at eta=1e-4: measured 0.007072, sqrt(eta/2t) 0.007071
d=2 eta=0.04 image rate/eta (1/t): 1:0.5772, 2:0.5164
d=3 eta=0.04 image rate/eta (1/t): 1:0.5772, 2:0.5164, 2:0.7558, 3:0.5071, mixed:0.5772
d=1 eta=0.04: N envelope 505, N measured 505, saddle deviation/envelope 0.0001
d=2 eta=0.04: N envelope 429, N measured 421, saddle deviation/envelope 0.0013
d=2: deviation/envelope without '2' images 0.808
d=3 eta=0.04: N envelope 359, N measured 351, saddle deviation/envelope 0.0250
d=3: deviation/envelope without 'mixed' images 0.293
critical x = 1.6075, D = 0.3038, predicted b = 46.38 evals per e-fold
1D mean cost eta=1e-3,1e-5,1e-7: 357.0, 573.4, 785.3; slopes 46.99, 46.01
p=2 tol=1e-4 increment ratio per decade: length-scaled 1.780 (10^(1/4)=1.778), per-panel 1.036
p=2 band edge increment ratio per 2 decades 1.587 (10^(1/5)=1.585)
outer nodes, tol=1e-3, eta=1e-1,1e-3,1e-10,1e-12: 95.0, 195.0, 287.4, 287.4
eta=1e-9 Im G (1/t): exact -0.577350, complex IAI -0.577350, Im-only -2.7e-09
omega=0 eta=1e-9 Im G (1/t): exact -0.500000, p=5 -0.500000, p=6 -8.6e-09
2D mean cost eta=1e-2,1e-4,1e-6: 27302, 81788, 163472
2D increment ratio: cost 1.499, sqrt(cost) 0.980
per-axis counts: eta | PTR d=1,2,3 | IAI cost^(1/d) d=1,2,3
0.150 | 68 62 56 | 115.0 94.2 101.5
0.100 | 102 91 80 | 133.2 109.2 109.0
0.060 | 169 147 126 | 154.4 120.8 125.9
0.040 | 253 215 180 | 180.1 128.6 133.1
0.025 | 405 335 272 | 204.4 144.4 149.5
0.015 | 674 543 425 | 220.2 152.6 166.4
0.008 | 1263 983 733 | 251.4 169.4 177.9
d=1 fit eta<=0.015: a 23.5, b 47.05, eta0 1.65 t, alpha 10.101 t, max IAI err 3.3e-07
d=1 crossover: measured 0.0683 t = 17.1 meV, Lambert 0.0671 t, cost there 151
d=2 fit eta<=0.015: a 45.3, b 25.58, eta0 5.88 t, alpha 8.899 t, max IAI err 4.9e-07
d=2 crossover: measured 0.0782 t = 19.6 meV, Lambert 0.0813 t, cost there 1.2e+04
d=3 fit eta<=0.025: a 60.1, b 24.64, eta0 11.5 t, alpha 7.477 t, max IAI err 1.7e-07
d=3 crossover: measured 0.0601 t = 15.0 meV, Lambert 0.0572 t, cost there 2.23e+06
d=2 crossover at tol=0.001: 0.0533 t
d=2 crossover at tol=1e-08: 0.0632 t
2D eta=0.01 t (2.5 meV): G = -0.2525262-0.4457337i 1/t
  A = 0.1418814 1/t = 0.567526 1/eV
  PTR N 1591, cost 6.336e+05, error 8.6e-06 1/t
  IAI cost 26445, error 6.1e-08 1/t, cost ratio PTR/IAI 23.96
2D eta=0.0001 t (0.025 meV): G = -0.2540346-0.4458250i 1/t
  A = 0.1419105 1/t = 0.567642 1/eV
  PTR N 118482, cost 3.51e+09, error 5.2e-06 1/t
  IAI cost 75745, error 9.0e-08 1/t, cost ratio PTR/IAI 4.633e+04
```
